# Overpotential bound and volcano for oxygen evolution from OOH–OH scaling

## Question

I am working through the four-step mechanism for oxygen evolution, with OH\*, O\* and OOH\* as intermediates. My exercise says that the adsorption free energies of OOH and OH differ by 3.2 eV on every surface considered, and asks me to show that this imposes a minimum thermodynamic overpotential of 0.37 V. It then asks for the volcano plot.

I can write down the four reaction energies, but then I am stuck. The scaling relation removes one of three adsorption energies, so I still have two to adjust. Why can't two free parameters bring the overpotential to zero? And how can a volcano have a single horizontal axis if two parameters remain? Finally, does the result mean that no catalyst of this kind can deliver a useful current below 0.37 V?

## Answer

The two remaining parameters redistribute free energy between steps, but neither can change the sum of the two middle steps. That sum is too large to be shared between two electrons at the equilibrium potential. To see this, the reference energies have to be fixed first.

### The four step energies

Let \* be an empty surface site. In acid the steps are

$$
\begin{aligned}
\mathrm{H_2O}+{*}&\to \mathrm{OH^*}+\mathrm{H^+}+e^-,\\
\mathrm{OH^*}&\to \mathrm{O^*}+\mathrm{H^+}+e^-,\\
\mathrm{O^*}+\mathrm{H_2O}&\to \mathrm{OOH^*}+\mathrm{H^+}+e^-,\\
\mathrm{OOH^*}&\to {*}+\mathrm{O_2}+\mathrm{H^+}+e^- .
\end{aligned}
$$

Measure the electrode potential $U$ against the reversible hydrogen electrode (RHE). At $U=0$ on this scale, a proton in the electrolyte plus an electron in the electrode is in equilibrium with half a hydrogen molecule at 1 bar. Raising the potential to $U$ changes the electron's energy by $-eU$, where $e>0$. Therefore

$$
\mu(\mathrm{H^+})+\mu(e^-)=\tfrac12\mu(\mathrm{H_2})-eU .
$$

This is the computational hydrogen electrode. It lets us define adsorption free energies without treating a solvated proton:

- $G_{\rm OH}$ belongs to $\mathrm{H_2O}+{*}\to\mathrm{OH^*}+\tfrac12\mathrm{H_2}$.
- $G_{\rm O}$ belongs to $\mathrm{H_2O}+{*}\to\mathrm{O^*}+\mathrm{H_2}$.
- $G_{\rm OOH}$ belongs to $2\mathrm{H_2O}+{*}\to\mathrm{OOH^*}+\tfrac32\mathrm{H_2}$.

A larger value means weaker binding. The complete reaction, $2\mathrm{H_2O}\to\mathrm{O_2}+2\mathrm{H_2}$, costs $4eE_0$, where $E_0=1.23$ V is the equilibrium potential. This is 4.92 eV, and it does not depend on the catalyst, because the site is empty again at the end.

Subtracting successive levels gives the step energies at $U=0$:

$$
\begin{aligned}
G_1&=G_{\rm OH}, & G_2&=G_{\rm O}-G_{\rm OH},\\
G_3&=G_{\rm OOH}-G_{\rm O}, & G_4&=4eE_0-G_{\rm OOH}.
\end{aligned}
$$

Each step releases one electron, so at potential $U$ its free energy is $G_i-eU$.

In alkaline electrolyte the steps consume $\mathrm{OH^-}$ instead of releasing $\mathrm{H^+}$. Since $\mathrm{H^+}$, $\mathrm{OH^-}$ and water are in equilibrium, the energies on the RHE scale are the same. Against the standard hydrogen electrode (SHE) the potential is

$$
U_{\rm SHE}=U_{\rm RHE}-\frac{k_{\rm B}T\ln 10}{e}\,\mathrm{pH}.
$$

The equilibrium potential shifts by the same amount, so the overpotential does not change. This assumes that the adsorption energies themselves do not depend on pH.

### What the thermodynamic overpotential means

Require that no step be uphill. Then $G_i-eU\le0$ for all four steps, and the lowest potential that satisfies this is

$$
U_{\rm L}=\frac{\max_i G_i}{e},\qquad
\eta=U_{\rm L}-E_0 .
$$

The four energies add up to $4eE_0$, so their mean is $eE_0$. The largest cannot be smaller than the mean, hence $\eta\ge0$. Equality needs all four steps to equal 1.23 eV. If the three adsorption energies were independent, you could choose exactly that. The ideal catalyst would have

$$
G_{\rm OOH}-G_{\rm OH}=G_2+G_3=2eE_0=2.46\ \text{eV}.
$$

This is where scaling does the damage.

### Why two free parameters are not enough

OH and OOH both attach to the surface through one oxygen atom. A change of surface that strengthens one bond tends to strengthen the other by a similar amount. This motivates the approximate relation

$$
G_{\rm OOH}=G_{\rm OH}+D,\qquad D=3.2\ \text{eV}.
$$

The argument makes a slope near one plausible. It does not derive the value of $D$, which is an input here.

Now add the steps in pairs. In the first sum $G_{\rm O}$ cancels; in the second, $G_{\rm OH}$ cancels after the scaling relation is inserted:

$$
\begin{aligned}
G_2+G_3&=G_{\rm OOH}-G_{\rm OH}=D,\\
G_1+G_4&=G_{\rm OH}+4eE_0-(G_{\rm OH}+D)=4eE_0-D .
\end{aligned}
$$

Your two parameters are now visible. $G_{\rm O}$ divides the fixed amount $D$ between steps 2 and 3. $G_{\rm OH}$ divides the fixed remainder between steps 1 and 4. Neither moves energy from one pair to the other.

The larger member of a pair is at least half the pair's sum. Therefore

$$
\max_i G_i\ge\max\left(\frac D2,\;2eE_0-\frac D2\right).
$$

Subtract $eE_0$ from both sides. The two entries on the right become $D/2-eE_0$ and $eE_0-D/2$, which are opposite numbers. The larger of two opposite numbers is their absolute value, so

$$
\boxed{\eta\ge\frac{|D-2eE_0|}{2e}} .
$$

With $D=3.2$ eV,

$$
\eta\ge\frac{3.20-2.46}{2}\ \text{V}=0.37\ \text{V}.
$$

To show that this is a minimum and not merely a lower bound, we need a set of energies that reaches it. Split both pairs equally:

$$
G_{\rm OH}=2eE_0-\frac D2,\quad
G_{\rm O}=2eE_0,\quad
G_{\rm OOH}=2eE_0+\frac D2 .
$$

Then $G_2=G_3=D/2$ and $G_1=G_4=2eE_0-D/2$, so the largest step equals the right-hand side of the inequality. Whether a real surface has these energies is a separate question.

The absolute value covers two cases. For $D>2eE_0$, OOH\* is too unstable relative to OH\*, and the middle steps set the limit. For $D<2eE_0$, the first and last steps set it. At $D=2eE_0$ the scaling relation would do no harm, and the minimum would be zero.

### The optimum is a segment

For $D=3.2$ eV, reaching the minimum requires $G_2=G_3=1.60$ eV, because any unequal split makes one of them larger. Steps 1 and 4 need only stay at or below this value:

$$
\begin{aligned}
G_1\le1.60\ \text{eV}&\;\Rightarrow\;G_{\rm OH}\le1.60\ \text{eV},\\
G_4=1.72\ \text{eV}-G_{\rm OH}\le1.60\ \text{eV}&\;\Rightarrow\;G_{\rm OH}\ge0.12\ \text{eV}.
\end{aligned}
$$

The optimal catalysts therefore form a line segment in the plane of $G_{\rm OH}$ and $G_{\rm O}$: $G_{\rm O}=G_{\rm OH}+1.60$ eV, with $G_{\rm OH}$ between 0.12 and 1.60 eV. The difference between O and OH binding must be right, while the OH binding has a wide tolerance. That is why one horizontal axis can suffice.

### Constructing the volcano

Take the descriptor $x=G_{\rm O}-G_{\rm OH}$. The middle steps become $G_2=x$ and $G_3=D-x$. Since the largest of four numbers is at least the largest of two,

$$
\eta\ge\frac{\max(x,D-x)}{e}-E_0 .
$$

The average of $x$ and $D-x$ is $D/2$, and each lies a distance $|x-D/2|$ from it, on opposite sides. The larger one is thus $D/2+|x-D/2|$. For $D=3.2$ eV the curve is

$$
\eta_{\rm v}(x)=0.37\ \text{V}+\frac{|x-1.60\ \text{eV}|}{e}.
$$

At every $x$ this is the best attainable value. To see this, choose $G_{\rm OH}=0.86$ eV, which makes $G_1=G_4=0.86$ eV. The larger middle step is never below 1.60 eV, so the outer steps do not limit.

Plot $-\eta_{\rm v}$ upward, so that better catalysts stand higher. The left leg rises by 1 V per eV, the right leg falls by 1 V per eV, and they meet at $x=1.60$ eV. On the left, O\* is too stable relative to OH\*, and forming OOH\* is the limiting step. On the right, O\* is too unstable, and oxidizing OH\* limits.

In general this curve is an envelope: a catalyst with a poor value of $G_{\rm OH}$ lies below it. For a family of catalysts to lie on the curve, the outer steps must stay out of the way. Suppose the family obeys a second relation,

$$
G_{\rm O}=2G_{\rm OH}+c .
$$

The slope of two reflects the idea that O forms two bonds where OH forms one; it too is an assumption. Then $x=G_{\rm OH}+c$, so $G_{\rm OH}=x-c$ and

$$
G_1=x-c,\qquad G_4=4eE_0-D-x+c .
$$

Compare each with the middle step that has the same dependence on $x$:

$$
\begin{aligned}
G_1\le G_2&\iff c\ge0,\\
G_4\le G_3&\iff c\le2D-4eE_0=1.48\ \text{eV}.
\end{aligned}
$$

If both hold, neither outer step exceeds the larger of the two middle steps, and the two-leg curve is correct at every $x$. Both conditions are also necessary. For $c<0$, step 1 exceeds step 2 by $|c|$, which spoils the right leg, where step 2 was the largest. For $c>1.48$ eV, step 4 exceeds step 3 by $c-1.48$ eV and spoils the left leg. At $c=-0.10$ eV and at $c=1.58$ eV, the two-leg formula is indeed wrong by up to 0.10 V.

There is a geometric reading. At $x=1.60$ eV the family has $G_{\rm OH}=1.60\ \text{eV}-c$. This falls inside the optimal segment precisely when $0\le c\le1.48$ eV. A family outside this range misses the segment and cannot reach 0.37 V.

### A site on the left leg

Take $G_{\rm OH}=1.00$ eV and $G_{\rm O}=2.40$ eV. These are rough, round numbers in the regime of a manganite perovskite such as LaMnO3 in alkaline electrolyte. They are neither computed nor measured for a particular surface. Scaling gives $G_{\rm OOH}=1.00+3.20=4.20$ eV, and the steps are

$$
\begin{aligned}
G_1&=1.00\ \text{eV},\\
G_2&=2.40-1.00=1.40\ \text{eV},\\
G_3&=4.20-2.40=1.80\ \text{eV},\\
G_4&=4.92-4.20=0.72\ \text{eV}.
\end{aligned}
$$

They add up to 4.92 eV. Step 3 is the largest, so $U_{\rm L}=1.80$ V and $\eta=1.80-1.23=0.57$ V. At pH 13 and 298 K the limiting potential is $1.80-13\times0.0592=1.03$ V against SHE.

The descriptor is $x=1.40$ eV, which is 0.20 eV left of the apex, and the overpotential is 0.20 V above the minimum. The second intercept is $c=2.40-2\times1.00=0.40$ eV, inside the allowed range. Moving along this line gives:

| $x$ (eV) | $G_{\rm OH}$ (eV) | limiting step | $\eta$ (V) |
|---|---|---|---|
| 1.0 | 0.6 | 3 | 0.97 |
| 1.2 | 0.8 | 3 | 0.77 |
| 1.4 | 1.0 | 3 | 0.57 |
| 1.6 | 1.2 | 2 and 3 | 0.37 |
| 1.8 | 1.4 | 2 | 0.57 |
| 2.0 | 1.6 | 2 | 0.77 |
| 2.2 | 1.8 | 2 | 0.97 |

There are two different ways to improve this site. With $D$ fixed, weakening O binding by 0.20 eV at constant $G_{\rm OH}$ equalizes steps 2 and 3 and brings the site to the apex. Going further requires a smaller $D$: OOH\* must be stabilized relative to OH\*. Near $D=3.2$ eV, each 0.10 eV removed from $D$ lowers the minimum by 0.05 V, provided that $G_{\rm O}$ is readjusted to keep the middle steps equal. Without that readjustment, a catalyst at the apex gains nothing, because step 2 stays at 1.60 eV.

### Does 0.37 V limit the measured current?

No. The criterion concerns the signs of four free energies and contains no reaction rate. A slightly uphill step can still proceed by thermal activation, and a downhill step can be slow if its barrier is high.

A simple kinetic model shows the size of this effect. Let the sites cycle through the four states at steady state, at 298 K. Give each forward step the rate

$$
k_i=\frac{k_{\rm B}T}{h}\exp\left[-\frac{A+\frac12(G_i-eU)}{k_{\rm B}T}\right],
$$

where $A$ is the barrier of a step with zero reaction energy, taken equal for all four steps. The reverse rates follow from detailed balance, and barriers are prevented from becoming negative. With one site per square of edge 0.39 nm, a rough perovskite cell size, the density is $6.57\times10^{14}$ cm⁻². Each turnover passes four electrons, so 10 mA/cm² of true surface area requires

$$
\frac{0.010\ \text{A/cm}^2}{4e\times6.57\times10^{14}\ \text{cm}^{-2}}=23.7\ \text{s}^{-1}.
$$

For the apex catalyst with $G_{\rm OH}=1.2$ eV, this current needs an overpotential of 0.32 V if $A=0.6$ eV, but 0.65 V if $A=0.8$ eV. The first value is below 0.37 V. There $U=1.23+0.32=1.55$ V, and steps 2 and 3 are still uphill by 0.05 eV each, yet the rate is sufficient. For the site in the example the corresponding values are 0.42 and 0.82 V, against its thermodynamic 0.57 V. In this model the apex catalyst is better at both of these barriers, but the order can reverse at a lower one: for $A=0.5$ eV the apex catalyst needs 0.25 V and the example site about 0.03 V less. The thermodynamic number therefore predicts neither the voltage at a chosen current nor, in every case, the ranking of two catalysts.

### How firm is the number for real electrodes?

The largest thermodynamic uncertainty sized here is the intercept. A rough scatter of ±0.2 eV in $D$ moves the minimum between 0.27 and 0.47 V, so even the first decimal of 0.37 V depends on the chosen $D$.

Alkaline electrolysers run warm, at roughly 353 K. Take rough entropies of 130, 210 and 70 J/(mol K) for hydrogen, oxygen and liquid water. The full reaction then has $\Delta S=2(130)+210-2(70)=330$ J/(mol K), and

$$
\frac{dE_0}{dT}=-\frac{\Delta S}{4F}=-0.86\ \text{mV/K},
$$

where $F$ is the Faraday constant. The reaction that defines $D$ is $\mathrm{OH^*}+\mathrm{H_2O}\to\mathrm{OOH^*}+\mathrm{H_2}$. If the entropy difference between the adsorbates is neglected, $D$ falls by 0.62 meV/K. The minimum $D/(2e)-E_0$ therefore changes by $-0.311+0.855\approx0.54$ mV/K, or about 0.03 V over 55 K, and becomes 0.40 V. The limiting potential itself falls on heating, but $E_0$ falls faster.

The electric field at the interface also acts on the adsorbates. For a rough field of 30 MV/cm, which is 3 V/nm, and a dipole difference of 0.02 $e$ nm between OOH\* and OH\*, $D$ shifts by 0.06 eV and the minimum by 0.03 V. The sign depends on the directions of field and dipole.

For a real manganite electrode, then, 0.57 V is a model estimate for assumed binding energies, not an observed overpotential. The voltage at a given current also depends strongly on the barriers, which the thermodynamic estimate neglects: in the kinetic model, raising $A$ from 0.6 to 0.8 eV moved the apex result by 0.33 V. The barriers are assumed values too. Ohmic losses add to the measured voltage, and the current per geometric area also depends on how rough or porous the electrode is. Interactions between adsorbates can change the binding energies.

The bound fails as a statement about a catalyst if its mechanism avoids the pair of steps whose sum is $D$. A route in which lattice oxygen takes part in forming O2, or in which two O\* combine directly, has a different free-energy ladder and needs its own analysis.

## Calculated quantities

```
Equilibrium potential E0 (input): 1.23 V vs RHE
Sum of the four steps: 4.92 eV
Scaling intercept D (input): 3.20 eV
Minimum overpotential without scaling: 0.00 V
Intercept of the ideal catalyst: 2.46 eV
Lowest largest step with scaling: 1.60 eV
Minimum overpotential with scaling: 0.37 V
Optimal x = G_O - G_OH: 1.60 eV
Optimal G_OH interval: 0.12 to 1.60 eV
Two-leg range of c: 0 to 1.48 eV
Largest error of two legs at c = -0.10 eV: 0.10 V
Largest error of two legs at c = 1.58 eV: 0.10 V
Site: G_OH, G_O, G_OOH = 1.00, 2.40, 4.20 eV
Site: steps 1 to 4 = 1.00, 1.40, 1.80, 0.72 eV
Site: limiting step number 3
Site: x = 1.40 eV, c = 0.40 eV
Site: limiting potential 1.80 V vs RHE
Site: overpotential 0.57 V
Site: excess over the apex 0.20 V
Nernst shift at 298.15 K: 0.0592 V per pH unit
Site: limiting potential at pH 13: 1.03 V vs SHE
Volcano on the line c = 0.40 eV:
  x = 1.0 eV, G_OH = 0.6 eV, overpotential = 0.97 V
  x = 1.2 eV, G_OH = 0.8 eV, overpotential = 0.77 V
  x = 1.4 eV, G_OH = 1.0 eV, overpotential = 0.57 V
  x = 1.6 eV, G_OH = 1.2 eV, overpotential = 0.37 V
  x = 1.8 eV, G_OH = 1.4 eV, overpotential = 0.57 V
  x = 2.0 eV, G_OH = 1.6 eV, overpotential = 0.77 V
  x = 2.2 eV, G_OH = 1.8 eV, overpotential = 0.97 V
Intercept scatter (rough input): +/- 0.2 eV
Bound with scatter: 0.27 to 0.47 V
Rough entropies H2, O2, water: 130, 210, 70 J/(mol K)
dE0/dT: -0.86 mV/K; dD/dT: -0.62 meV/K
At 353 K: E0 = 1.18 V, D = 3.17 eV, bound = 0.40 V
Field 30 MV/cm, dipole difference 0.02 e nm (rough inputs)
Field shift of D: 0.06 eV; of the bound: 0.03 V
Surface cell edge (rough input): 0.39 nm
Site density: 6.57e+14 per cm2
Turnover at 10 mA/cm2: 23.7 per s
Kinetic overpotential, apex, barrier 0.6 eV: 0.32 V
Kinetic overpotential, apex, barrier 0.8 eV: 0.65 V
Kinetic overpotential, site, barrier 0.6 eV: 0.42 V
Kinetic overpotential, site, barrier 0.8 eV: 0.82 V
```
